\section*{Neutral Fluxes in a Trench: View-Factor Equations, Particle Balance and Errors}

\section{Definitions and conventions}

A trench of rectangular cross-section has width $w$, depth $h$ and unlimited length along the $z$ axis. Nothing depends on $z$. Gas above the opening sends in neutral particles at a uniform rate $\Gamma_0$ per unit area and time, with directions distributed by the cosine law: the probability of direction $d\Omega$ at angle $\Theta$ to the normal is $\cos\Theta\,d\Omega/\pi$. Particles fly straight and do not collide with one another.

The two walls and the bottom are divided into straight elements of length $L_i$. A particle that strikes element $i$ is absorbed with probability $s_i$, the sticking probability. Otherwise it leaves at once from the point of impact, with a cosine distribution that has no memory of its arrival. We write $q_i=1-s_i$, and $g_i=\Gamma_i/\Gamma_0$ for the arriving flux relative to the incident flux. Arrivals include particles that are later re-emitted, so the absorbed flux is $s_i\Gamma_i$.

The view factor $F_{ij}$ is the fraction of particles emitted uniformly from element $i$ that next land on element $j$. The index $o$ denotes the opening, whose length is $L_o=w$. Sums over $i$ and $j$ run over solid elements unless $o$ is mentioned.

\section{View factors}

\subsection{From three dimensions to two}

Take an emitting point at $z=0$ and a receiving strip of width $ds'$, at distance $r$ in the cross-section. A patch $ds'\,dz$ of the strip lies at distance $R=\sqrt{r^2+z^2}$. Let $\theta,\theta'$ be the angles between the surface normals and the connecting line within the cross-section. Both normals lie in that plane, so the three-dimensional cosines are $r\cos\theta/R$ and $r\cos\theta'/R$. The patch subtends the solid angle $(r\cos\theta'/R)\,ds'\,dz/R^2$. The probability of landing on the strip is therefore $K\,ds'$, with
\begin{equation}
K=\frac{r^2\cos\theta\cos\theta'}{\pi}\int_{-\infty}^{\infty}\frac{dz}{(r^2+z^2)^2}
=\frac{\cos\theta\cos\theta'}{2r}.
\end{equation}
The integral follows from $z=r\tan\alpha$: it becomes $r^{-3}\int_{-\pi/2}^{\pi/2}\cos^2\alpha\,d\alpha=\pi/(2r^3)$.

\subsection{Crossed strings}

Traverse the boundary, opening included, counterclockwise. Let element $i$ run from $a$ to $b$ and element $j$ from $c$ to $d$, with unit tangents $\mathbf t,\mathbf t'$ and arc lengths $s,s'$. Let $\mathbf e$ be the unit vector from the point on $i$ to the point on $j$, and $\mathbf e_\perp$ the same vector turned left by $90^\circ$. Moving the end points changes the distance by
\begin{equation}
\frac{\partial r}{\partial s}=-\mathbf t\cdot\mathbf e,\qquad
\frac{\partial\mathbf e}{\partial s'}=\frac{\mathbf t'-(\mathbf t'\cdot\mathbf e)\mathbf e}{r}
=\frac{(\mathbf t'\cdot\mathbf e_\perp)\,\mathbf e_\perp}{r}.
\end{equation}
The inward normals are the tangents turned left. Hence $\cos\theta=-\mathbf t\cdot\mathbf e_\perp$. At the receiving end the line of sight is $-\mathbf e$, which gives $\cos\theta'=+\mathbf t'\cdot\mathbf e_\perp$. Thus
\begin{equation}
\frac{\partial^2 r}{\partial s\,\partial s'}
=-\frac{(\mathbf t\cdot\mathbf e_\perp)(\mathbf t'\cdot\mathbf e_\perp)}{r}
=\frac{\cos\theta\cos\theta'}{r}=2K.
\end{equation}
Integrating over both elements leaves end-point distances:
\begin{equation}
L_iF_{ij}=\int_i\!\int_j K\,ds'\,ds
=\tfrac12\left(|ac|+|bd|-|ad|-|bc|\right).
\label{strings}
\end{equation}
The first two distances are the crossed strings, the last two the uncrossed ones. For elements that touch at a corner the formula holds as a limit, because distances are continuous. For two elements on one wall it gives zero. For $i=j$ the differentiation fails at $r=0$; a straight element cannot see itself, so $F_{ii}=0$ must be set by hand.

Equation~\eqref{strings} assumes an unobstructed view, which the convex rectangle provides. Any convex cross-section provides it, including one whose straight walls lean inwards towards the mouth. A profile that is not convex, such as a bulge below a rounded corner at the mouth, blocks some lines of sight and requires a visibility calculation.

\subsection{Reciprocity and closure}

The kernel $K$ is symmetric between its two points, so
\begin{equation}
L_iF_{ij}=L_jF_{ji},\qquad L_iF_{io}=wF_{oi}.
\label{recip}
\end{equation}
Now sum \eqref{strings} over all $j\ne i$, including the opening. The end $d$ of one element is the start $c$ of the next. The differences $|bd|-|bc|$ therefore telescope from $b$ round to $a$ and give $|ba|-|bb|=L_i$. The differences $|ac|-|ad|$ give $|ab|-|aa|=L_i$. Half their sum is $L_i$, so
\begin{equation}
\sum_jF_{ij}+F_{io}=1,\qquad \sum_iF_{oi}=1.
\label{closure}
\end{equation}
Every emitted particle lands somewhere or escapes.

\section{The matrix equation}

Count arrivals on element $i$ per unit trench length and time. The opening supplies $w\Gamma_0F_{oi}$, and element $j$ re-emits $L_jq_j\Gamma_j$, of which a fraction $F_{ji}$ reaches $i$:
\begin{equation}
L_i\Gamma_i=w\Gamma_0F_{oi}+\sum_jL_jq_j\Gamma_jF_{ji}.
\end{equation}
Here the re-emission of each element is taken as uniform along it; this is the discretization. Applying \eqref{recip} and dividing by $L_i\Gamma_0$ gives
\begin{equation}
g_i=F_{io}+\sum_jM_{ij}g_j,\qquad M_{ij}=F_{ij}q_j .
\label{matrix}
\end{equation}
Particles travel from $j$ to $i$, yet $F_{ij}$ appears, because fluxes are counted per unit length of the receiver.

Every element sees the opening, so $F_{io}>0$. The row sums of the nonnegative matrix $M$ obey $\sum_jM_{ij}\le1-F_{io}<1$. Hence $\|M\|<1$ in the maximum norm, $I-M$ is invertible, and $g=\sum_{n\ge0}M^nF_o$, where $F_o$ is the vector of the $F_{io}$. The $n$th term counts impacts after exactly $n$ re-emissions. The solution is unique even without absorption, since particles can still leave.

Two limits check the signs. For $s_i=0$, closure shows that $g_i=1$ solves \eqref{matrix}: a non-absorbing trench fills until all its surfaces receive the outside flux. For $s_i=1$, $g_i=F_{io}$ is the direct flux alone. For the whole bottom, \eqref{strings} has two diagonals $\sqrt{w^2+h^2}$ and two sides $h$, so
\begin{equation}
g_{\rm bottom}=\sqrt{1+(h/w)^2}-h/w .
\label{direct}
\end{equation}
This tends to 1 for a shallow trench and to $w/(2h)$ for a deep one.

\section{Particle balance and what it measures}

Define the absorbed and escaped fractions of the incoming particles,
\begin{equation}
A=\frac1w\sum_iL_is_ig_i,\qquad E=\frac1w\sum_iL_iq_ig_iF_{io}.
\end{equation}
Let $g$ be any trial vector, not necessarily the solution, with residual $\rho_i=F_{io}+\sum_jM_{ij}g_j-g_i$. Multiply $g_i+\rho_i$ by $L_i$ and sum, using reciprocity and then closure:
\begin{align}
\sum_iL_i(g_i+\rho_i)
&=w\sum_iF_{oi}+\sum_jL_jq_jg_j\sum_iF_{ji}\nonumber\\
&=w+\sum_jL_jq_jg_j(1-F_{jo}).
\end{align}
Move the last sum to the left. The coefficient of $L_ig_i$ becomes $1-q_i+q_iF_{io}=s_i+q_iF_{io}$, and therefore
\begin{equation}
1-A-E=\frac1w\sum_iL_i\rho_i .
\label{defect}
\end{equation}
For the solution $\rho=0$ and $A+E=1$: absorbed plus escaped particles equal the incoming number.

\subsection{Iteration error}

The iteration $g^{(n+1)}=F_o+Mg^{(n)}$ with $g^{(0)}=F_o$ has $\rho=g^{(n+1)}-g^{(n)}=M^{n+1}F_o\ge0$. The missing fraction $\delta_n=1-A_n-E_n$ is thus the next increase in total arrivals, divided by $w$. Residuals of opposite sign cannot cancel here. Both $A_n$ and $E_n$ rise towards their limits, and together they have $\delta_n$ left to rise, so neither is wrong by more than $\delta_n$. For local fluxes, $g-g^{(n)}=(I-M)^{-1}\rho$ gives the bound $\|\rho\|/(1-\|M\|)$, which for uniform sticking $s>0$ is at most $\|\rho\|/s$.

\subsection{Errors in the view factors}

Suppose that a faulty matrix $\tilde F_{ij}$ replaces $F_{ij}$ while $F_{io}$ is correct. Solving the faulty equation and repeating the summation yields
\begin{equation}
A+E-1=\frac1w\sum_jq_jg_j\Big[\sum_iL_i\tilde F_{ij}-L_j(1-F_{jo})\Big].
\label{columns}
\end{equation}
The balance sees the length-weighted column sums of the matrix. A fault that preserves them goes undetected.

One detectable fault is to evaluate $K$ at element midpoints. For two perpendicular elements of equal length $a$ meeting at a corner, $r=a/\sqrt2$ and both cosines are $1/\sqrt2$, so the midpoint value is $aK=\sqrt2/4$. The crossed strings give $1-\sqrt2/2$, which is smaller. The ratio does not depend on $a$: refinement shrinks the affected region but does not cure the corner pair. Another fault is to use $F_{ji}$ for $F_{ij}$. It has no effect when all elements are equally long, since $F$ is then symmetric, so a test needs unequal elements.

\subsection{Discretization error}

Let $\bar g_i$ be the element averages of the flux $g(s)$ that solves the continuous problem. Averaging that problem over element $i$ gives \eqref{matrix} for $\bar g$ with an additional term
\begin{equation}
\tau_i=\sum_jq_j\frac1{L_i}\int_i\!\int_jK\,[g(s')-\bar g_j]\,ds'\,ds .
\end{equation}
If $g$ varies by at most $V$ within any one element, the bracket is at most $V$ in magnitude. Then $|\tau_i|\le\|M\|V$, and the error of the computed averages is at most $\|M\|V/(1-\|M\|)$. Since $g$ is continuous along each surface, $V$ shrinks as the mesh is refined. This bound is pessimistic for distant pairs: the bracket averages to zero over element $j$, so a nearly constant $K$ removes most of it.

None of this error appears in the balance. Closure and reciprocity hold on any mesh built with \eqref{strings}, so $A+E=1$ holds on any mesh, however coarse.

\subsection{Rounding error}

Equation~\eqref{strings} subtracts distances of order $D=\sqrt{w^2+h^2}$. With relative machine precision $\epsilon$, the error of $F_{ij}$ is of order $\epsilon D/L_i$. At fixed separation $F_{ij}$ itself shrinks in proportion to $L_j$, so its relative error grows as the inverse square of the element length. This is harmless for the meshes below.

\section{Example: an SiO$_2$ liner}

\subsection{Parameters}

Take $w=200$~nm, $h=1000$~nm and $s=0.05$ on all surfaces. The setting is low-pressure deposition of SiO$_2$ from tetraethoxysilane, with rough typical values of 1000~K, 0.5~Torr and a growth rate $R=10$~nm/min on a flat surface. The depositing species is modelled as a reactive intermediate with the parent's mass, 208.3~u, that leaves one SiO$_2$ unit per absorbed particle. With density $2.2$~g/cm$^3$ and molar mass $60.08$~g/mol,
\begin{equation}
\Gamma_0=\frac{R}{s}\,\frac{\varrho N_A}{M_{\rm SiO_2}}=7.35\times10^{15}\ {\rm cm^{-2}\,s^{-1}} .
\end{equation}
Since $\Gamma_0=p/\sqrt{2\pi mk_BT}$, this corresponds to a partial pressure of about $10^{-4}$~Torr.

\subsection{Three elements by hand}

Use one element per surface. Equation~\eqref{direct} gives $F_{bo}=\sqrt{26}-5=0.09902$ from bottom to opening. By symmetry each wall receives $F_{bw}=(1-0.09902)/2=0.45049$. Reciprocity gives $F_{wb}=0.2\times0.45049=0.09010$, and $F_{wo}$ is the same by symmetry. Closure leaves $F_{ww}=0.81980$ between the walls. With equal fluxes on both walls,
\begin{align}
g_w&=0.09010+0.95\,(0.81980\,g_w+0.09010\,g_b),\\
g_b&=0.09902+0.95\times2\times0.45049\,g_w .
\end{align}
The solution is $g_w=0.6664$, $g_b=0.6694$. Each wall has length $5w$, so
\begin{equation}
A=0.05\,(10\times0.6664+0.6694)=0.3667,
\end{equation}
and $E=0.6333$. The balance closes, but the fluxes are poor, as the fine mesh shows.

\subsection{Fine mesh and independent simulation}

The fine mesh has 425 elements, 5~nm long on the walls and 8~nm on the bottom. The comparison is a simulation of 300\,000 particles in three dimensions that uses no view factors. It draws cosine-distributed directions, follows straight flights to the next surface and decides absorption at random. Hits on a length $\ell$, divided by the number of particles and multiplied by $w/\ell$, estimate $g$ there.

\begin{center}
\begin{tabular}{lcc}
Quantity & Matrix & Simulation\\
$A$ & 0.3294 & $0.3289\pm0.0009$\\
$E$ & 0.6706 & $0.6711\pm0.0009$\\
$g$, bottom & 0.5534 & $0.5528\pm0.0021$\\
$g$, top tenth of wall & 0.8080 & $0.8091\pm0.0018$\\
$g$, lowest tenth of wall & 0.5130 & $0.5117\pm0.0024$
\end{tabular}
\end{center}

The uncertainties are one standard error. All differences lie within one standard error. Halving the elements moves the matrix values by at most $6\times10^{-6}$; a single halving does not establish the order of convergence.

The mean wall flux is 0.6034, so $A=0.05(10\times0.6034+0.5534)=0.3294$, as tabulated. Per micrometre of trench, $1.470\times10^7$ particles enter each second, $0.484\times10^7$ are absorbed and $0.986\times10^7$ escape. The computed defect $A+E-1$ is $-3\times10^{-13}$.

The three-element model overestimates the bottom flux by 21\% relative to the fine mesh, with no defect in its balance. It re-emits particles evenly from a whole wall, so some that arrived near the mouth restart near the bottom without having travelled there.

On the fine mesh the midpoint kernel produces a defect of $+0.44\%$ of the incoming particles, and the transposed matrix $+0.43\%$. The size of a defect is not the size of the flux error: the midpoint kernel raises the bottom flux by about 0.008, the transposed matrix by about 0.21. Iteration from $F_o$ needs 115 sweeps to bring the defect below $10^{-6}$; the largest flux error is then also about $10^{-6}$.

A second case has $s=0.02$ on the walls and $s=0.5$ on the bottom, in the same trench. The matrix gives $A=0.3375$ and a bottom flux of 0.4532; the simulation gives $0.3360\pm0.0009$ and $0.4540\pm0.0014$. The difference in $A$ is under two standard errors. The bottom absorbs $0.5\times0.4532=0.227$ of the incoming particles, about two thirds of all absorption, although it is one eleventh of the surface.

\section{Model error against the real process}

With uniform sticking, the ratio of bottom growth, averaged over the trench width, to flat growth equals the mean bottom flux, 0.55. The numerical error is negligible beside the first three changes below, each made with the other settings held fixed. The last three items check assumptions of the model.

\begin{itemize}
\item Sticking: $s=0.025$ gives 0.71 and $s=0.1$ gives 0.38.
\item Direct deposition by the parent gas: a reaction probability of only $4.8\times10^{-6}$ per impact would supply half of the flat growth, because the parent is so much more abundant. This takes the whole 0.5~Torr to be parent vapour; in a diluted gas the required probability is higher in inverse proportion to the parent's partial pressure. For the undiluted vapour, the parent's own growth ratio is 0.9999. With the total flat growth unchanged, the combined ratio is $(0.5534+0.9999)/2=0.78$.
\item Narrowing: a 20~nm liner leaves a width of about $200-2\times20\times0.6034=175.9$~nm and a depth of 1008.9~nm. The bottom flux falls to 0.50. This estimate ignores the taper of the film, which is thickest near the mouth; the taper lowers the bottom flux by about a further 0.01.
\item Gas collisions: for a rough molecular diameter of 0.8~nm the mean free path is 73~$\mu$m. The mean path flown in the trench is 2.4~$\mu$m, or 0.03 collisions per particle.
\item Finite length: at impacts on the bottom, the median displacement along the trench since entry is 0.5~$\mu$m, and 95\% are below 2.1~$\mu$m. The two-dimensional result is therefore doubtful within about 2~$\mu$m of a trench end.
\item Steady state: the mean flight time is about 8~ns, while 1~nm of flat growth takes 6~s.
\end{itemize}

The temperature, pressure and growth rate are in the usual range for this process. The effective sticking is a model input, chosen rather than measured. The ratio 0.55 has not been compared with a measured step coverage. Lower sticking or a contribution from the parent would each raise it, and this one ratio cannot tell them apart: $s=0.018$ without the parent gives the same 0.78 as the mixed case above. Surface diffusion, flux-dependent sticking and the drift of the gas towards the absorbing surface are left out and have not been sized. The numerical output below gives most of these values with more digits; the taper correction is not among them.

\section*{Computed results}
\begin{verbatim}
Trench width, depth: 200, 1000 nm; sticking 0.05
Gas: 1000 K, 0.5 Torr, mass 208.3 u
Rough molecular diameter: 0.8 nm
SiO2: 2.2 g/cm3, 60.08 g/mol
Flat growth rate: 10 nm/min
Incident intermediate flux: 7.351e+15 /cm2/s
Intermediate partial pressure: 9.55e-05 Torr
String vs quadrature, max error: 2.8e-16 (width 1)
Closure, max error: 1.8e-13
Three elements (left wall, bottom, right wall):
  F bottom-opening 0.09902, bottom-wall 0.45049
  F wall-opening 0.09010, wall-bottom 0.09010
  F wall-wall 0.81980
  flux/incident: wall 0.66638, bottom 0.66939
  absorbed 0.36666, escaped 0.63334
  balance defect 0.0e+00
Fine model: 425 elements; wall 5 nm, bottom 8 nm
Quantity: matrix | shift on halving mesh | simulation +- error
  absorbed: 0.32936 | -2.8e-06 | 0.3289 +- 0.0009
  escaped: 0.67064 | +2.8e-06 | 0.6711 +- 0.0009
  bottom: 0.55339 | -5.5e-06 | 0.5528 +- 0.0021
  wall_top: 0.80795 | +7.3e-07 | 0.8091 +- 0.0018
  wall_low: 0.51298 | -6.0e-06 | 0.5117 +- 0.0024
Mean wall flux/incident: 0.6034
Balance defect: -3.4e-13
Incoming: 1.4701e+07 /s per um of trench
Absorbed: 4.8420e+06 /s per um
Escaped: 9.8592e+06 /s per um
Unequal sticking (wall 0.02, bottom 0.5): matrix | simulation
  absorbed: 0.33745 | 0.3360 +- 0.0009
  escaped: 0.66255 | 0.6640 +- 0.0009
  bottom: 0.45318 | 0.4540 +- 0.0014
Simulated particles per case: 300000
Sweeps to defect below 1e-6: 115; flux error 9.8e-07
Defect, midpoint kernel: +4.40e-03
Defect, transposed matrix: +4.30e-03
Bottom flux at full sticking: 0.09902
Bottom flux at sticking 0.025: 0.7140
Bottom flux at sticking 0.1: 0.3815
Mean free path: 72.8 um
Mean path in trench: 2.432 um
Gas collisions per molecule: 0.033
Mean speed: 319 m/s; flight time 7.63 ns
Time to grow 1 nm on flat surface: 6.0 s
Axial travel at bottom hits: median 526 nm, 95% below 2102 nm
After 20 nm liner: width 175.9, depth 1008.9 nm
  bottom flux/incident then: 0.5014
Parent reaction probability for half growth: 4.78e-06
  bottom/flat growth: parent 0.99992, mixed 0.7767
\end{verbatim}
